# Why high-field launch carries a microwave to resonance in overdense plasma: a numerical check

```python
"""
Result under test: a wave along B whose field turns with the electrons (R wave)
has n^2 = 1 - X/(1 - Y), so for Y > 1 it has no density cutoff and can reach the
cyclotron resonance Y = 1 in overdense plasma; from Y < 1 an evanescent
layer shields the resonance, unless that layer is thin enough to leak.
X = (plasma frequency / wave frequency)^2, Y = cyclotron / wave frequency,
collision = collision rate / angular wave frequency, phasors exp(-i omega t).
Lengths are in cm in the wave equation E'' + k0^2 n^2(z) E = 0.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.special import wofz

# ---------- chosen parameters of the source ----------
frequency = 2.45e9            # Hz
density = 5e11                # cm^-3, plateau
temperature = 5.0             # eV, electrons
pressure = 1.0                # mTorr, argon
gas_temperature = 300.0       # K
cross_section = 1e-15         # cm^2, rough momentum-transfer value
field_window = 110.0          # mT at z = 0
field_slope = 2.0             # mT/cm
length = 30.0                 # cm
ramp_length = 8.0             # cm
radius = 10.0                 # cm
power = 500.0                 # W

omega = 2 * np.pi * frequency
k0 = omega / const.c / 100
e, me = const.e, const.m_e
bohr_cm = const.physical_constants["Bohr radius"][0] * 100
time_au = const.physical_constants["atomic unit of time"][0]
field_au = const.physical_constants["atomic unit of mag. flux density"][0]
hartree = const.physical_constants["Hartree energy in eV"][0]

# critical density and resonant field from atomic units, checked in SI
critical = (omega * time_au)**2 / (4 * np.pi) / bohr_cm**3
field_res = omega * time_au * field_au * 1e3
assert abs(critical / (const.epsilon_0 * me * omega**2 / e**2 * 1e-6) - 1) < 1e-6
assert abs(field_res / (me * omega / e * 1e3) - 1) < 1e-6
X0 = density / critical
z_res = (field_window - field_res) / field_slope
scale = field_res / field_slope


def Y_at(z):
    return (field_window - field_slope * z) / field_res


# collision rate: neutrals plus ions
gas_density = pressure * 1e-3 * const.torr / (const.k * gas_temperature) * 1e-6
mean_speed = np.sqrt(8 * temperature * e / (np.pi * me)) * 100
nu_neutral = gas_density * cross_section * mean_speed
n_au, T_au = density * bohr_cm**3, temperature / hartree
debye = np.sqrt(T_au / (4 * np.pi * n_au))
coulomb_log = np.log(12 * np.pi * n_au * debye**3)
nu_ion = 4*np.sqrt(2*np.pi)/3 * n_au * coulomb_log / T_au**1.5 / time_au
collision = (nu_neutral + nu_ion) / omega


def r_index_squared(X, Y, loss=0.0):
    return 1 - X / (1 + 1j * loss - Y)


# ---------- electron trajectory: is the polarisation along or against E? ----
def polarisation_from_motion(Y, loss):
    def motion(t, v):
        return [-np.cos(t) - Y * v[1] - loss * v[0],
                -np.sin(t) + Y * v[0] - loss * v[1]]
    t_end = 400.0
    v = solve_ivp(motion, (0, t_end), [0, 0], rtol=1e-9, atol=1e-11,
                  method="DOP853").y[:, -1]
    rotating = (v[0] + 1j * v[1]) * np.exp(-1j * t_end)
    return np.conj(1j * rotating)     # charge -1 times displacement


response = {}
for Y in (1.2, 0.8):
    response[Y] = polarisation_from_motion(Y, 0.05)
    assert abs(response[Y] - (r_index_squared(1, Y, 0.05) - 1)) < 1e-5
assert response[1.2].real > 0 > response[0.8].real


# ---------- full dielectric tensor from the momentum equation ----------
def dielectric(X, Y):
    momentum = np.array([[-1j, Y, 0], [-Y, -1j, 0], [0, 0, -1j]])
    return np.eye(3) + 1j * X * np.linalg.inv(momentum)


def parallel_index_squared(X, Y, n_perp, reference):
    """Root nz^2 of the wave determinant that lies nearest to reference."""
    ratios, values = np.array([0.0, 1.0, 2.0]), []
    for ratio in ratios:
        n = np.array([n_perp, 0, np.sqrt(ratio * reference)])
        wave = np.outer(n, n) - n @ n * np.eye(3) + dielectric(X, Y)
        values.append(np.linalg.det(wave).real)
    roots = np.roots(np.polyfit(ratios, values, 2))
    return (roots[np.argmin(abs(roots - 1))] * reference).real


right = np.array([1, 1j, 0])
for X in (0.1, 1.0, 10.0, 1e4):
    for Y in (1.01, 1.3, 3.0):
        field = dielectric(X, Y) @ right
        assert np.allclose(field, field[0] * right) and field[0].real > 1
        assert abs(field[0] / r_index_squared(X, Y) - 1) < 1e-9
for Y in (0.2, 0.6, 0.9):
    below = (dielectric(0.99 * (1 - Y), Y) @ right)[0].real
    above = (dielectric(1.01 * (1 - Y), Y) @ right)[0].real
    assert below > 0 > above
left_low = (dielectric(1.99, 1.0 + 1e-9) @ right.conj())[0].real
left_high = (dielectric(2.01, 1.0 + 1e-9) @ right.conj())[0].real
assert left_low > 0 > left_high


# ---------- wave equation: reflection, transmission, absorbed power ----------
def scatter(index2, nodes, k, from_left=True, outer=(1.0, 1.0), rtol=1e-9):
    path = nodes[::-1] if from_left else nodes
    n_end, n_start = outer if from_left else outer[::-1]
    sign = 1 if from_left else -1

    def equation(z, y):
        n2 = index2(z)
        return [y[1], -k**2 * n2 * y[0], n2.imag * abs(y[0])**2]

    y = np.array([1, sign * 1j * k * n_start, 0], complex)
    places, losses = [], []
    for a, b in zip(path[:-1], path[1:]):
        sol = solve_ivp(equation, (a, b), y, method="DOP853", rtol=rtol,
                        atol=1e-12, max_step=0.1)
        assert sol.success
        y = sol.y[:, -1]
        places.append(sol.t)
        losses.append(abs(sol.y[2]))
    incident = (y[0] + sign * y[1] / (1j * k * n_end)) / 2
    reflected = (y[0] - sign * y[1] / (1j * k * n_end)) / 2
    R = abs(reflected / incident)**2
    T = np.real(n_start) / (n_end * abs(incident)**2)
    A = k * abs(y[2]) / (n_end * abs(incident)**2)
    return R, T, A, np.concatenate(places), np.concatenate(losses)


# isolated resonance in uniform density with linear field
strength, far = 0.3, 200.0


def isolated(z):
    return 1 - strength / (z + 1e-6j)


ends = (np.sqrt(1 + strength / far), np.sqrt(1 - strength / far))
iso_high = scatter(isolated, [-far, 0, far], 1.0, True, ends)
iso_low = scatter(isolated, [-far, 0, far], 1.0, False, ends)
T_formula = np.exp(-np.pi * strength)
assert iso_high[0] < 1e-4
assert abs(iso_high[1] - T_formula) < 3e-4
assert abs(iso_high[2] - (1 - T_formula)) < 3e-4
assert abs(iso_low[1] - T_formula) < 3e-4
assert abs(iso_low[0] - (1 - T_formula)**2) < 3e-4


# ---------- the finite source ----------
def shape(z, ramp):
    if ramp == 0:
        return 1.0
    edge = min(z, length - z, ramp)
    return np.sin(np.pi * edge / (2 * ramp))**2


def source_index(sense=1, loss=collision, ramp=ramp_length):
    return lambda z: r_index_squared(X0 * shape(z, ramp), sense * Y_at(z), loss)


nodes = [0, ramp_length, z_res, length - ramp_length, length]
high = scatter(source_index(), nodes, k0)
low = scatter(source_index(), nodes, k0, False)
left = scatter(source_index(-1), nodes, k0)
bare = scatter(source_index(0), nodes, k0)
abrupt = scatter(source_index(ramp=0), nodes, k0)
lossy = scatter(source_index(loss=10 * collision), nodes, k0)
coarse = scatter(source_index(), nodes, k0, rtol=1e-7)
for run in (high, low, left, bare, abrupt, lossy):
    assert abs(sum(run[:3]) - 1) < 1e-5
assert min(low[0], left[0], bare[0]) > 0.98
n_window = np.sqrt(r_index_squared(X0, Y_at(0))).real
edge_formula = ((n_window - 1) / (n_window + 1))**2
assert abs(abrupt[0] - edge_formula) < 0.005
assert high[0] < abrupt[0] / 2
assert abs(lossy[0] - high[0]) < 0.01
assert abs(coarse[0] - high[0]) < 1e-4
cold_half = z_res - np.interp(high[4][-1] / 2, high[4], high[3])

# ---------- warm plasma: Doppler-broadened resonance ----------
beta = np.sqrt(2 * temperature * e / me) / const.c
z_grid = np.linspace(0, z_res, 1501)


def warm_index(X_plateau):
    n, result = 1.0 + 0j, []
    for z in z_grid:
        X, Y = X_plateau * shape(z, ramp_length), Y_at(z)
        for _ in range(60):
            zeta = (1 - Y) / (n * beta)
            Z = 1j * np.sqrt(np.pi) * wofz(zeta)
            slope_Z = -2 * (1 + zeta * Z)
            error = n**2 - 1 - X * Z / (n * beta)
            step = error / (2*n + X * (Z + zeta * slope_Z) / (n**2 * beta))
            n -= step
            if abs(step) < 1e-11 * abs(n):
                break
        assert abs(step) < 1e-8 * abs(n)
        result.append(n)
    result = np.array(result)
    cubic = np.roots([1, 0, -1, -1j * np.sqrt(np.pi) * X_plateau / beta])
    physical = cubic[(cubic.real > 0) & (cubic.imag > 0)][0]
    assert abs(result[-1] / physical - 1) < 1e-6
    depth = cumulative_trapezoid(2 * k0 * result.imag, z_grid, initial=0)
    return result, depth, np.interp(np.log(2), depth, z_grid)


n_warm, depth, z_half = warm_index(X0)
_, _, z_half_dense = warm_index(10 * X0)
assert z_res - z_half > cold_half
assert z_half_dense < z_half

# velocity average with streaming and magnetic-force terms kept separately
probe = np.argmin(abs(z_grid - (z_res - 2)))
n_probe, Y_probe = n_warm[probe], Y_at(z_grid[probe])
u = np.linspace(-8, 8, 16001)
weight = np.exp(-u**2) / np.sqrt(np.pi)
detuning = 1 - Y_probe - n_probe * beta * u
integrand = weight * ((1 - n_probe * beta * u) / detuning
                      + (n_probe * beta)**2 / 2 / detuning**2)
average = np.sum(integrand) * (u[1] - u[0])
assert abs((1 - X0 * average) / n_probe**2 - 1) < 1e-5

warm_spline = CubicSpline(z_grid, n_warm**2)
warm = scatter(lambda z: complex(warm_spline(z)), [0, ramp_length, z_res],
               k0, True, (1.0, n_warm[-1]))
assert abs(warm[0] - high[0]) < 0.01

# ---------- other neglected effects, at the half-absorption point ----------
Y_half = Y_at(z_half)
X_half = X0 * shape(z_half, ramp_length)
n2_half = r_index_squared(X_half, Y_half).real
n_perp = 1.8412 / radius / k0          # lowest TE11-like radial pattern
plane = parallel_index_squared(X_half, Y_half, 0.0, n2_half)
guided = parallel_index_squared(X_half, Y_half, n_perp, n2_half)
assert abs(plane / n2_half - 1) < 1e-7
radius_shift = np.sqrt(guided / plane) - 1
n_half = np.interp(z_half, z_grid, n_warm.real)
flux = 0.5 * power / (np.pi * (radius / 100)**2)
wave_field = np.sqrt(flux / (const.epsilon_0 * const.c * n_half))
driven = e * wave_field / (me * omega * (Y_half - 1))
argon_mass = 39.95 * const.atomic_mass
skin = 1 / (k0 * np.sqrt(-r_index_squared(X0, 0.9).real))

print(f"Frequency {frequency/1e9:.2f} GHz; vacuum wavelength {2*np.pi/k0:.2f} cm")
print(f"Unmagnetised cutoff density {critical:.3e} cm^-3")
print(f"Same cutoff density {critical*bohr_cm**3:.3e} atomic units")
print(f"Resonant field {field_res:.2f} mT")
print(f"Plateau density {density:.1e} cm^-3; X = {X0:.3f}")
print(f"L-wave cutoff density at Y=1: {2*critical:.3e} cm^-3")
print(f"Field at window {field_window:.1f} mT; slope {field_slope:.1f} mT/cm")
print(f"Source length {length:.1f} cm; density ramps {ramp_length:.1f} cm")
print(f"Y at window {Y_at(0):.4f}; Y at far end {Y_at(length):.4f}")
print(f"Resonance at z = {z_res:.3f} cm; field scale length {scale:.2f} cm")
print(f"Polarisation along E, Y=1.2, loss 0.05: {response[1.2].real:+.3f} (E/omega^2)")
print(f"Polarisation along E, Y=0.8, loss 0.05: {response[0.8].real:+.3f} (E/omega^2)")
print(f"n_R^2 at plateau density: Y=1.1 {r_index_squared(X0,1.1).real:.2f};"
      f" Y=0.9 {r_index_squared(X0,0.9).real:.2f}")
print(f"Amplitude decay length at Y=0.9: {skin:.3f} cm")
print(f"Isolated resonance, k0*a = {strength}: formula T = {T_formula:.5f}")
print(f"  from high field: R {iso_high[0]:.1e}, T {iso_high[1]:.5f}, A {iso_high[2]:.5f}")
print(f"  from low field: R {iso_low[0]:.5f}, T {iso_low[1]:.5f}, A {iso_low[2]:.5f}")
print(f"  formula for low-field R: {(1-T_formula)**2:.5f}")
print(f"Argon {pressure:.1f} mTorr, {gas_temperature:.0f} K; electrons {temperature:.1f} eV")
print(f"Momentum-transfer cross section (rough) {cross_section:.0e} cm^2")
print(f"Collision rates: neutral {nu_neutral:.2e}, ion {nu_ion:.2e} s^-1")
print(f"Collision rate / angular frequency {collision:.2e}")
print(f"R from high field: reflected {high[0]:.4f}, absorbed {high[2]:.4f}")
print(f"  transmitted {high[1]:.1e}; solver-tolerance shift {abs(coarse[0]-high[0]):.1e}")
print(f"R from low field: reflected {low[0]:.4f}, absorbed {low[2]:.4f}")
print(f"L from high-field end: reflected {left[0]:.4f}, absorbed {left[2]:.4f}")
print(f"No magnetic field: reflected {bare[0]:.4f}, absorbed {bare[2]:.4f}")
print(f"Abrupt entrance: index {n_window:.3f}, reflected {abrupt[0]:.4f}")
print(f"  edge formula {edge_formula:.4f}")
print(f"Tenfold collisions: reflected {lossy[0]:.4f}, absorbed {lossy[2]:.4f}")
print(f"Cold half absorption: {cold_half:.3f} cm before resonance")
print(f"Warm half absorption: {z_res-z_half:.3f} cm before resonance")
print(f"  there B = {Y_half*field_res:.2f} mT, Y = {Y_half:.4f}, Re n = {n_half:.2f}")
print(f"Warm power depth at Y=1: {depth[-1]:.2f} (natural-log units)")
print(f"Warm index at Y=1: {n_warm[-1].real:.2f} + {n_warm[-1].imag:.2f} i")
print(f"Thermal speed / c: {beta:.5f}; warm reflected fraction {warm[0]:.4f}")
print(f"Tenfold density, warm half absorption: {z_res-z_half_dense:.3f} cm before resonance")
print(f"Radius {radius:.1f} cm: parallel-index change {100*radius_shift:+.2f} percent")
print(f"Ion/electron cyclotron-frequency ratio {me/argon_mass:.2e}")
print(f"Mean relativistic mass increase {1.5*temperature*e/(me*const.c**2):.2e}")
print(f"Power {power:.0f} W: wave field at half absorption {wave_field/100:.2f} V/cm")
print(f"  cold driven speed / thermal speed {driven/(beta*const.c):.3f}")
print("PASS")
```

It prints:

```
Frequency 2.45 GHz; vacuum wavelength 12.24 cm
Unmagnetised cutoff density 7.446e+10 cm^-3
Same cutoff density 1.103e-14 atomic units
Resonant field 87.52 mT
Plateau density 5.0e+11 cm^-3; X = 6.715
L-wave cutoff density at Y=1: 1.489e+11 cm^-3
Field at window 110.0 mT; slope 2.0 mT/cm
Source length 30.0 cm; density ramps 8.0 cm
Y at window 1.2568; Y at far end 0.5713
Resonance at z = 11.238 cm; field scale length 43.76 cm
Polarisation along E, Y=1.2, loss 0.05: +4.706 (E/omega^2)
Polarisation along E, Y=0.8, loss 0.05: -4.706 (E/omega^2)
n_R^2 at plateau density: Y=1.1 68.15; Y=0.9 -66.15
Amplitude decay length at Y=0.9: 0.239 cm
Isolated resonance, k0*a = 0.3: formula T = 0.38966
  from high field: R 1.3e-12, T 0.38966, A 0.61034
  from low field: R 0.37251, T 0.38966, A 0.23783
  formula for low-field R: 0.37251
Argon 1.0 mTorr, 300 K; electrons 5.0 eV
Momentum-transfer cross section (rough) 1e-15 cm^2
Collision rates: neutral 4.82e+06, ion 1.61e+06 s^-1
Collision rate / angular frequency 4.18e-04
R from high field: reflected 0.0517, absorbed 0.9483
  transmitted 3.6e-60; solver-tolerance shift 2.6e-10
R from low field: reflected 0.9986, absorbed 0.0014
L from high-field end: reflected 0.9995, absorbed 0.0005
No magnetic field: reflected 0.9992, absorbed 0.0008
Abrupt entrance: index 5.210, reflected 0.4596
  edge formula 0.4596
Tenfold collisions: reflected 0.0523, absorbed 0.9477
Cold half absorption: 0.159 cm before resonance
Warm half absorption: 3.011 cm before resonance
  there B = 93.55 mT, Y = 1.0688, Re n = 10.82
Warm power depth at Y=1: 13.46 (natural-log units)
Warm index at Y=1: 12.07 + 6.94 i
Thermal speed / c: 0.00442; warm reflected fraction 0.0518
Tenfold density, warm half absorption: 6.287 cm before resonance
Radius 10.0 cm: parallel-index change +0.53 percent
Ion/electron cyclotron-frequency ratio 1.37e-05
Mean relativistic mass increase 1.47e-05
Power 500 W: wave field at half absorption 5.26 V/cm
  cold driven speed / thermal speed 0.066
PASS
```
